# Attraction of a Screw Dislocation to a Cylindrical Hole

**Q.** A hole is empty. It carries no stress and, if it has never held or emitted a dislocation, no Burgers vector. Why should a screw dislocation running beside it feel any force?

**A.** Because the dislocation strains the material around it, and a free surface cannot support the traction which that strain would produce there. The field must readjust, and the readjusted part acts back on the dislocation.

Take an infinite, isotropic, linearly elastic body with shear modulus $\mu$, containing a straight traction-free hole of radius $a$. The hole's axis is the $z$ axis. A straight screw dislocation of Burgers vector $b$ runs parallel to it through $x=r>a$, $y=0$. There is no other load. The displacement $w(x,y)$ is along the line, and the stresses are
$$\sigma_{xz}=\mu\,\partial_x w,\qquad \sigma_{yz}=\mu\,\partial_y w .$$
Force balance, $\partial_x\sigma_{xz}+\partial_y\sigma_{yz}=0$, then gives Laplace's equation $\nabla^2w=0$.

**Q.** Laplace's equation has many solutions. How do you write the dislocation and the free surface in a form you can solve?

**A.** Use the complex position $\zeta=x+iy=Re^{i\theta}$ and set $w=\operatorname{Im}f(\zeta)$, with $f=u+iw$ analytic. The Cauchy–Riemann relation $\partial_xu=\partial_yw$ gives
$$f'=\partial_xu+i\,\partial_xw=\partial_yw+i\,\partial_xw .$$
Multiplying by $e^{i\theta}=\cos\theta+i\sin\theta$ separates the two slopes in polar coordinates:
$$\operatorname{Im}(f'e^{i\theta})=\cos\theta\,\partial_xw+\sin\theta\,\partial_yw=\partial_Rw,$$
$$\operatorname{Re}(f'e^{i\theta})=\cos\theta\,\partial_yw-\sin\theta\,\partial_xw=\frac1R\,\partial_\theta w .$$
The free surface requires $\partial_Rw=0$ at $R=a$.

Without the hole, $w$ is $b/2\pi$ times the angle about the dislocation, so that it grows by $b$ on a counterclockwise circuit. Hence
$$f_0=\frac{b}{2\pi}\ln(\zeta-r),\qquad f_0'=\frac{b}{2\pi(\zeta-r)} .$$
On the future hole surface $|\zeta|=a<r$, and the geometric series gives
$$f_0'=-\frac{b}{2\pi r}\,\frac{1}{1-\zeta/r}=-\frac{b}{2\pi r}\sum_{k=0}^{\infty}\left(\frac{a}{r}\right)^k e^{ik\theta}.$$
Multiply by $e^{i\theta}$, put $n=k+1$ and take the imaginary part:
$$\partial_Rw_0\big|_{R=a}=-\frac{b}{2\pi r}\sum_{n=1}^{\infty}\left(\frac{a}{r}\right)^{n-1}\sin n\theta .$$
This is the slope that the correction must cancel. It has no constant term, so the traction to be removed has no net force along $z$.

**Q.** One could try to guess an image dislocation. Can you avoid the guess?

**A.** Yes. Let $f_v'$ be the correction. It is analytic outside the hole, since $f_0'$ already carries the whole dislocation, and it vanishes at infinity. Its expansion is therefore
$$f_v'=\sum_{n=0}^{\infty}c_n\zeta^{-n-1}.$$
For $n\ge1$, write $c_n=\alpha_n+i\beta_n$. The radial slope of this term at $R=a$ is
$$a^{-n-1}\operatorname{Im}(c_ne^{-in\theta})=a^{-n-1}(\beta_n\cos n\theta-\alpha_n\sin n\theta).$$
There is no cosine to cancel, so $\beta_n=0$. Cancelling the sine requires
$$-\alpha_na^{-n-1}-\frac{b}{2\pi r}\left(\frac ar\right)^{n-1}=0,
\qquad c_n=\alpha_n=-\frac{b}{2\pi}\frac{a^{2n}}{r^n}.$$

**Q.** You skipped $n=0$. Does the free surface not fix that coefficient too?

**A.** It fixes half of it. The radial slope of $c_0/\zeta$ at the surface is $\operatorname{Im}c_0/a$, so $\operatorname{Im}c_0=0$. A real $c_0$ produces no traction at all. It does, however, give $w=c_0\theta$, which grows by $2\pi c_0$ around the hole. That is a Burgers vector belonging to the hole.

Here the history of the body enters. We assume that the hole was free of dislocations and that our dislocation did not come out of it. A circuit around the hole alone then has no displacement jump, and $c_0=0$. With this condition every coefficient is fixed.

**Q.** An infinite series is hard to picture. What does it add up to?

**A.** Let $p=a^2/r$. Outside the hole $|p/\zeta|\le a/r<1$, so the series converges:
$$f_v'=-\frac{b}{2\pi\zeta}\sum_{n=1}^{\infty}\left(\frac p\zeta\right)^n
=-\frac{b}{2\pi\zeta}\,\frac{p}{\zeta-p}.$$
Since $p/[\zeta(\zeta-p)]=1/(\zeta-p)-1/\zeta$,
$$f_v'=\frac{b}{2\pi}\left(\frac1\zeta-\frac1{\zeta-a^2/r}\right).$$
This is the field of two fictitious dislocations inside the hole: $-b$ at the inverse point $a^2/r$, and $+b$ on the axis.

**Q.** I would have accepted the opposite image, but the one on the axis looks like decoration. Does the surface need it?

**A.** The surface does not, but the Burgers circuit does. On $|\zeta|=a$ we have $a^2/\zeta=\bar\zeta$, the complex conjugate, and therefore
$$\frac{\zeta}{\zeta-r}=1-\frac{r}{r-\zeta},\qquad
\frac{\zeta}{\zeta-a^2/r}=\frac{r}{r-\bar\zeta}.$$
The total field on the surface is
$$\zeta(f_0'+f_v')=\frac b{2\pi}\left[2-\frac r{r-\zeta}-\frac r{r-\bar\zeta}\right]
=-\frac b\pi\operatorname{Re}\frac{\zeta}{r-\zeta}.$$
It is real, so the radial slope is zero. It also has zero mean around the circle, because $\zeta/(r-\zeta)=\sum_{n\ge1}(\zeta/r)^n$ has no constant term. The hole thus has no Burgers vector. Drop the axial image and the surface remains free, but the circuit around the hole then gives $-b$, which describes a different body.

**Q.** Then what is the force, and how do you know its sign?

**A.** The Peach–Koehler force per length, for a line along $+z$, is
$$F_x=b\,\sigma_{yz},\qquad F_y=-b\,\sigma_{xz}.$$
The sign can be checked on two like screws. One at the origin produces $\sigma_{yz}=\mu b/(2\pi r)>0$ at the other, which is pushed outward, as like screws should be.

The bare field of our dislocation reverses sign between opposite points around its core, so its average over a small circle is zero and it exerts no net force on itself. There remains the correction, evaluated at $\zeta=r$. It is real there, so $F_y=0$, and
$$F_r=\mu b f_v'(r)=\frac{\mu b^2}{2\pi}\left[\frac1r-\frac1{r-a^2/r}\right]
=\frac{\mu b^2}{2\pi}\left[\frac1r-\frac r{r^2-a^2}\right].$$
Over a common denominator the numerator is $(r^2-a^2)-r^2=-a^2$, so
$$\boxed{F_r=-\frac{\mu b^2a^2}{2\pi r(r^2-a^2)}} .$$
The minus sign means attraction. The opposite image attracts and the axial one repels; the opposite image wins because it is nearer. No electrical or quantum constant appears, so the formula reads the same in atomic units.

**Q.** Those images sit where there is no material. I would trust an energy more than a force from fictitious sources.

**A.** Then compare the elastic energy per length with the hole to that without it. The energy density is $\mu|f'|^2/2$. Outside the hole the $|f_0'|^2$ terms cancel in the difference, leaving
$$W=\mu\int_{R>a}\operatorname{Re}(f_0'\overline{f_v'})\,dA
+\frac\mu2\int_{R>a}|f_v'|^2dA-\frac\mu2\int_{R<a}|f_0'|^2dA .$$
Each separate energy diverges at the core and at infinity, but this difference does not. At a small distance $\rho$ from the core the first integrand grows as $1/\rho$, which the area element $\rho\,d\rho$ makes integrable. Far away it falls as $R^{-3}$, fast enough against $R\,dR$.

Integrate over rings. For $a<R<r$, the first integrand contains terms $e^{i(k+n+1)\theta}$ with $k\ge0$ and $n\ge1$, and all of them average to zero. For $R>r$,
$$f_0'=\frac b{2\pi}\sum_{k=0}^{\infty}r^k\zeta^{-k-1},$$
and the terms with $k=n$ survive. Using $c_nr^n=-(b/2\pi)a^{2n}$, the cross term is
$$-\frac{\mu b^2}{2\pi}\sum_{n=1}^{\infty}a^{2n}\int_r^\infty R^{-2n-1}dR
=-\frac{\mu b^2}{4\pi}S,\qquad
S=\sum_{n=1}^{\infty}\frac1n\left(\frac ar\right)^{2n}.$$
The energy of the correction is
$$\pi\mu\sum_{n=1}^{\infty}c_n^2\int_a^\infty R^{-2n-1}dR
=\frac{\mu b^2}{4\pi}\sum_{n=1}^{\infty}\frac{1}{2n}\left(\frac ar\right)^{2n}
=\frac{\mu b^2}{8\pi}S .$$
The bare energy of the removed cylinder is
$$\frac{\mu b^2}{4\pi}\sum_{k=0}^{\infty}\int_0^a\frac{R^{2k+1}}{r^{2k+2}}dR
=\frac{\mu b^2}{4\pi}\sum_{k=0}^{\infty}\frac{(a/r)^{2k+2}}{2k+2}
=\frac{\mu b^2}{8\pi}S .$$
It enters with a minus sign and cancels the correction energy. Since $S=-\ln(1-a^2/r^2)$,
$$W=\frac{\mu b^2}{4\pi}\ln\left(1-\frac{a^2}{r^2}\right).$$
No external load does work when the line moves, and the core energy is taken to be independent of $r$. The force is therefore
$$-\frac{dW}{dr}=-\frac{\mu b^2}{4\pi}\,\frac{2a^2/r^3}{1-a^2/r^2}
=-\frac{\mu b^2a^2}{2\pi r(r^2-a^2)},$$
which is the Peach–Koehler result.

**Q.** Does it reduce to something sensible close to the hole and far from it?

**A.** Put $r=a+d$. Then $r^2-a^2=d(2a+d)$, and for $d\ll a$ the attraction becomes
$$|F_r|\simeq\frac{\mu b^2}{4\pi d}.$$
That is the pull of an opposite dislocation at distance $2d$, the image in a flat surface. The ratio of the full result to this law is $2a^2/[(a+d)(2a+d)]$, which is 0.985 at $d=0.01a$: the curved surface pulls slightly less.

For $r\gg a$,
$$|F_r|\simeq\frac{\mu b^2a^2}{2\pi r^3}.$$
The two images then form a close pair of strength $b$ and separation $a^2/r$. The pair's field falls as the separation over $r^2$, hence the inverse cube. At $r=20a$ the full force exceeds this law by 0.25%.

The divergence at $d\to0$ marks a failure of the model, since linear elasticity does not hold once the core reaches the surface.

**Q.** Suppose the hole did have a dislocation in it. How badly does the formula fail?

**A.** If the hole carries $b_h$, then $c_0=b_h/2\pi$, and the extra force is $\mu bb_h/(2\pi r)$. Two cases show how much this matters.

If the hole had no Burgers vector at first and then emitted our dislocation, it retains $b_h=-b$. The extra term cancels the axial image, and
$$F_r=-\frac{\mu b^2r}{2\pi(r^2-a^2)},$$
stronger than before by the factor $r^2/a^2$.

If instead $b_h=b$,
$$F_r=\frac{\mu b^2}{2\pi}\left[\frac2r-\frac r{r^2-a^2}\right]
=\frac{\mu b^2}{2\pi}\,\frac{r^2-2a^2}{r(r^2-a^2)}.$$
The force vanishes at $r=\sqrt2\,a$. It is inward closer in and outward farther out, so this balance is unstable.

**Q.** Give me numbers for a material in which isotropic elasticity is not just a convenience.

**A.** Consider a pore etched along the $c$ axis of a GaN film, with a screw dislocation of Burgers vector along $c$ beside it. In this hexagonal crystal both antiplane stresses involve the same constant $C_{44}$, so the derivation holds with $\mu=C_{44}$ and needs no anisotropy correction.

Take the rough values $\mu=100$ GPa, or $624.15\ \mathrm{eV/nm^3}$, and $b=0.52$ nm, with $a=10$ nm and $r=20$ nm. The opposite image lies 5 nm from the axis. The prefactor is
$$\frac{\mu b^2}{2\pi}=\frac{624.15\times0.52^2}{2\pi}=26.86\ \mathrm{eV/nm},$$
and the attraction is
$$|F_r|=26.86\times\frac{10^2}{20(20^2-10^2)}=0.448\ \mathrm{eV/nm^2}.$$
This is about 72 mN/m, or $0.0045\ \mathrm{eV/\text{Å}^2}$. The interaction energy is
$$W=\frac{26.86}{2}\ln(0.75)=-3.86\ \mathrm{eV/nm}.$$
Direct numerical integration of the energy density over the area gives the same value.

With the pore held fixed, the attraction is $5.09\ \mathrm{eV/nm^2}$ at $r=12$ nm and $0.045\ \mathrm{eV/nm^2}$ at 40 nm. Going from 20 to 40 nm reduces it tenfold rather than eightfold, because at 20 nm the factor $1/(1-a^2/r^2)$ still strengthens the inverse-cube law. Had the pore emitted the dislocation, the attraction at 20 nm would be $1.79\ \mathrm{eV/nm^2}$, four times as large.

**Q.** Would the dislocation in a real film therefore drift into the pore?

**A.** The force alone does not show that. Dividing it by $b$ gives an equivalent shear stress of 0.14 GPa. If lattice friction is 1 GPa, an assumed rough value, it is about seven times larger. Attraction then equals friction at $r=12.8$ nm, only 2.8 nm from the pore surface. Farther out, motion would need thermal activation or another stress. At an anneal temperature of 1300 K the thermal energy is 0.11 eV, but $W$ is not an activation barrier, so comparing the two gives no rate.

Some other omissions can be sized roughly at $r=20$ nm. At a screw density of $10^8\ \mathrm{cm^{-2}}$ a regular array has a spacing of 1000 nm, and one neighbour at that distance would exert 6% of the pore's force in an unbounded crystal, ignoring its own images. If the screws are placed at random, the mean distance to the nearest is half as large, which doubles the figure, and the forces of several neighbours can add up to more. Free film faces weaken these forces. In a film 2000 nm thick, the ends matter on the scale $r/\text{thickness}=1\%$. An assumed softening of $5\times10^{-5}$ per kelvin lowers $\mu$, and with it the force, by 5% between 300 and 1300 K. The piezoelectric coupling scale $e_{15}^2/(\varepsilon C_{44})$ is 1% for $|e_{15}|=0.3\ \mathrm{C/m^2}$ and relative permittivity 10, but even this does not act here: the polarization $e_{15}\nabla w$ has no divergence in the crystal and no component normal to the pore surface, so without free charge it creates no electric field. The other figures are estimates of size, not corrections to be added.

**Q.** And linear elasticity itself, or the perfect circle?

**A.** From the surface field found earlier, the shear strain on the hole has magnitude $(b/\pi a)|\operatorname{Re}[\zeta/(r-\zeta)]|$. Since $|\zeta/(r-\zeta)|\le a/(r-a)$, with equality at the nearest point $\zeta=a$, the largest value is
$$\frac b{\pi(r-a)}=\frac{0.52}{10\pi}=0.017 .$$
At a strain below 2% linear elasticity is a reasonable first approximation, though its error is not calculated here. At the friction limit, 2.8 nm from the surface, the strain is about 3.5 times larger and the estimate is correspondingly less secure.

A real pore may be faceted, rough or tilted, and the calculation does not size those effects. Its history can matter more. A pore etched down along an existing screw dislocation, or the open core of such a dislocation, carries its Burgers vector, and the formula with $b_h$ must then be used. For $b_h=b$ the balance lies at 14.1 nm, so at 20 nm the force is repulsive. The numerical output below lists the inputs and results.

## Computed results

```
INPUTS (material values rough)
shear modulus C44: 100 GPa
shear modulus for the calculation: 624.15 eV/nm^3
Burgers vector: 0.52 nm
hole radius: 10.0 nm
distance from axis: 20.0 nm
MAIN RESULTS
inverse-point image position: 5.00 nm
prefactor mu b^2/(2 pi): 26.861 eV/nm
attraction per length: 0.4477 eV/nm^2
same attraction: 71.73 mN/m
same attraction: 0.004477 eV/angstrom^2
equivalent shear stress: 0.1379 GPa
interaction energy per length: -3.8637 eV/nm
CHECKS
radial force, boundary solution: -0.447677 eV/nm^2
radial force, energy slope: -0.447679 eV/nm^2
energy by area integration: -3.863663 eV/nm
hole circuit without axis image: -0.520 nm
force/flat-surface law at r=1.01a: 0.9852 (ratio)
force/far law at r=20a: 1.00251 (ratio)
ATTRACTION AGAINST DISTANCE
r = 12 nm: 5.0872 eV/nm^2
r = 15 nm: 1.4326 eV/nm^2
r = 20 nm: 0.4477 eV/nm^2
r = 40 nm: 0.0448 eV/nm^2
HOLE WITH BURGERS VECTOR
attraction for hole content -b: 1.7907 eV/nm^2
unstable balance for content +b: 14.142 nm
NEGLECTED EFFECTS (rough inputs and scales)
largest hole-surface shear strain: 0.0166
assumed lattice friction stress: 1.0 GPa
friction/attraction stress: 7.25 (ratio)
attraction equals friction at r: 12.83 nm
screw density: 1.0e+08 cm^-2
neighbour spacing: 1000 nm
neighbour force/attraction: 6.00 %
film thickness: 2000 nm
end-effect scale r/thickness: 1.00 %
anneal temperature: 1300 K
assumed softening rate: 5.0e-05 per K
modulus softening from 300 K: 5.0 %
thermal energy: 0.1120 eV
piezoelectric constant e15, magnitude: 0.3 C/m^2
relative permittivity: 10
piezoelectric coupling scale: 1.02 %
```
